# Kane-model conduction mass and heavy- and light-hole absorption in GaAs: verification in Python

```python
"""Interband absorption of a zinc-blende crystal in the eight-band Kane model.

Results under test:
  m0/mc = 1 + 2F + (EP/3) * (2/Eg + 1/(Eg+Delta))
  alpha_j = 2*a_fs*EP/(3*n*E) * (mu_j/m0)**1.5 * sqrt((E-Eg)/T0), j = hh, lh
Symbols: Eg gap, Delta spin-orbit splitting, EP Kane energy, F remote-band term
of the conduction band, g1 and g2 remote-band valence parameters (spherical),
n refractive index, E photon energy, mu_j reduced mass, a_fs fine-structure
constant, T0 = hbar^2/(2 m0). Energies in eV, lengths in nm.
The formulas are compared with diagonalization, k-space sums and integration.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

T0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
A_FS = sc.fine_structure
RYDBERG = sc.physical_constants["Rydberg constant times hc in eV"][0]
PER_NM_TO_PER_CM = 1e7

Eg, Delta, EP, F = 1.5, 0.35, 25.0, -1.0
g1, g2 = 1.5, -0.25
n_index, eps_static = 3.6, 13.0
excess = 0.050
photon = Eg + excess
MODEL = (EP, F, g1, g2)
BANDS = {"hh": slice(4, 6), "lh": slice(2, 4)}   # ascending eigenvalue order

# Spin-orbit matrix: (Delta/3)(L.sigma - 1) on the p-like states
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[a, c, b] = 1, -1
SPIN_ORBIT = np.zeros((8, 8), complex)
SPIN_ORBIT[2:, 2:] = Delta / 3 * (
    sum(np.kron(-1j * levi[i], pauli[i]) for i in range(3)) - np.eye(6))


def hamiltonian(k, model=MODEL):
    """Eight-band matrix for wave vectors k of shape (..., 3)."""
    ep, f, r1, r2 = model
    k = np.asarray(k, float)
    kinetic = T0 * np.sum(k**2, axis=-1)
    orb = np.zeros(k.shape[:-1] + (4, 4), complex)
    orb[..., 0, 0] = Eg + (1 + 2 * f) * kinetic
    orb[..., 0, 1:] = 1j * np.sqrt(ep * T0) * k
    orb[..., 1:, 0] = -1j * np.sqrt(ep * T0) * k
    orb[..., 1:, 1:] = (-(r1 - 2 * r2) * kinetic[..., None, None] * np.eye(3)
                        - 6 * r2 * T0 * k[..., :, None] * k[..., None, :])
    full = np.einsum("...ab,st->...asbt", orb, np.eye(2))
    return full.reshape(k.shape[:-1] + (8, 8)) + SPIN_ORBIT


def bands_and_strengths(k, axis):
    """Energies, and |dH/dk_axis|^2 summed over spin pairs for hh and lh."""
    k = np.asarray(k, float)
    energy, vec = np.linalg.eigh(hamiltonian(k))
    step = 0.1 * np.eye(3)[axis]      # H is quadratic in k: difference is exact
    slope = (hamiltonian(k + step) - hamiltonian(k - step)) / 0.2
    element = np.swapaxes(vec.conj(), -1, -2) @ slope @ vec
    strength = {j: np.sum(np.abs(element[..., 6:, s])**2, axis=(-1, -2))
                for j, s in BANDS.items()}
    return energy, strength


# Band edges and masses
edges = np.linalg.eigvalsh(hamiltonian(np.zeros(3)))
assert np.allclose(edges, [-Delta] * 2 + [0] * 4 + [Eg] * 2, atol=1e-12)


def curvatures(model):
    """Energy shifts divided by hbar^2 k^2/(2 m0), small oblique k."""
    k = 0.01 * np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
    shift = np.linalg.eigvalsh(hamiltonian(k, model)) - edges
    return shift / (T0 * 1e-4)


bracket = 2 / Eg + 1 / (Eg + Delta)
inv_c = 1 + 2 * F + EP / 3 * bracket
inv_hole = {"hh": g1 - 2 * g2, "lh": g1 + 2 * g2 + 2 * EP / (3 * Eg)}
curv = curvatures(MODEL)
assert np.allclose(curv[6:], inv_c, rtol=5e-4)
for j, s in BANDS.items():
    assert np.allclose(-curv[s], inv_hole[j], rtol=5e-4)

# Closed model: no remote bands, EP adjusted to the same conduction mass
EP_closed = 3 * (inv_c - 1) / bracket
curv_closed = curvatures((EP_closed, 0.0, -1.0, 0.0))
assert np.allclose(curv_closed[6:], inv_c, rtol=5e-4)
assert np.allclose(curv_closed[4:6], 1.0, rtol=5e-4)   # hh bends upwards
inv_c_noF = 1 + EP / 3 * bracket
assert np.allclose(curvatures((EP, 0.0, g1, g2))[6:], inv_c_noF, rtol=5e-4)

# Golden-rule prefactor: drive V cos(t), first-order amplitudes, hbar = 1
duration = 200 * np.pi
times = np.linspace(0, duration, 6284)
weights = np.full(times.size, times[1])
weights[[0, -1]] *= 0.5
levels = np.linspace(0.5, 1.5, 501)
amplitude = np.exp(1j * np.outer(levels, times)) @ (weights * np.cos(times))
rate_factor = np.sum(np.abs(amplitude)**2) * (levels[1] - levels[0]) / duration
# Absorbed power over energy flux in SI, for a unit sum of 1 eV/nm
A0 = 1e-12
omega = photon * sc.e / sc.hbar
phase = np.arange(1000) * 2 * np.pi / 1000
flux = n_index * sc.c * sc.epsilon_0 * np.mean((omega * A0 * np.sin(phase))**2)
rate = rate_factor / sc.hbar * (sc.e * A0 / sc.hbar)**2 * (sc.e / 1e-9)
alpha_si = sc.hbar * omega * rate / flux


def prefactor(energy):
    return 4 * np.pi**2 * A_FS / (n_index * energy)


# Finite duration and finite level window leave an error of a few 1e-3
assert abs(alpha_si / (prefactor(photon) * 1e9) - 1) < 0.01

# Squared edge matrix elements for k along z, in units of EP*T0
edge_strength = {j: [] for j in BANDS}
for axis in range(3):
    _, s = bands_and_strengths([0, 0, 0.01], axis)
    for j in BANDS:
        edge_strength[j].append(float(s[j]) / (EP * T0))
assert np.allclose(edge_strength["hh"], [1, 1, 0], atol=1e-3)
assert np.allclose(edge_strength["lh"], [1/3, 1/3, 4/3], atol=1e-3)

# Edge formula and full-model absorption
mu = {j: 1 / (inv_c + inv_hole[j]) for j in BANDS}


def alpha_edge(j, eps):
    return (2 * A_FS * EP / (3 * n_index * (Eg + eps))
            * mu[j]**1.5 * np.sqrt(eps / T0))


def transition_energy(j, k):
    e = np.linalg.eigvalsh(hamiltonian([0, 0, k]))
    return e[6] - e[BANDS[j]][0]


def full_model(j, eps):
    """Absorption, wave number, joint density, direction-averaged strength."""
    k = brentq(lambda q: transition_energy(j, q) - Eg - eps, 1e-5, 0.6,
               xtol=1e-14)
    h = 1e-3 * k
    slope = (transition_energy(j, k + h) - transition_energy(j, k - h)) / (2*h)
    density = k**2 / (2 * np.pi**2 * slope)
    mean = np.mean([bands_and_strengths([0, 0, k], i)[1][j] for i in range(3)])
    return prefactor(Eg + eps) * density * mean, k, density, mean


for j in BANDS:
    assert abs(full_model(j, 5e-5)[0] / alpha_edge(j, 5e-5) - 1) < 2e-3
full = {j: full_model(j, excess) for j in BANDS}
edge = {j: alpha_edge(j, excess) for j in BANDS}
density_ratio, strength_ratio = {}, {}
for j in BANDS:
    density_edge = (mu[j] / T0)**1.5 * np.sqrt(excess) / (4 * np.pi**2)
    density_ratio[j] = full[j][2] / density_edge
    strength_ratio[j] = full[j][3] / (2 * EP * T0 / 3)

# Definition: sum over a cubic k grid, light polarized along x, narrow Gaussian
points, k_max, width = 30, 0.38, 0.005
dk = k_max / points
axis_k = (np.arange(points) + 0.5) * dk
grid = np.stack(np.meshgrid(axis_k, axis_k, axis_k, indexing="ij"), -1)
energies, strengths = bands_and_strengths(grid.reshape(-1, 3), 0)
grid_alpha = {}
for j, s in BANDS.items():
    detuning = energies[:, 6] - energies[:, s][:, 0] - photon
    delta = np.exp(-0.5 * (detuning / width)**2) / (width * np.sqrt(2*np.pi))
    total = 8 * dk**3 / (2 * np.pi)**3 * np.sum(strengths[j] * delta)
    grid_alpha[j] = prefactor(photon) * total
    # The Gaussian width changes the result by about one part in a thousand
    assert abs(grid_alpha[j] / full[j][0] - 1) < 0.01

# Coulomb enhancement of each pair, checked with the radial equation
binding, sommerfeld = {}, {}
for j in BANDS:
    binding[j] = RYDBERG * mu[j] / eps_static**2
    eta = np.sqrt(binding[j] / excess)
    sommerfeld[j] = 2 * np.pi * eta / (1 - np.exp(-2 * np.pi * eta))
    r0, r1 = 1e-8, 500.0
    sol = solve_ivp(lambda r, y: [y[1], -(1 + 2 * eta / r) * y[0]], (r0, r1),
                    [r0 * (1 - eta * r0), 1 - 2 * eta * r0],
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.success
    u, du = sol.y[:, -1]
    q = np.sqrt(1 + 2 * eta / r1)
    assert abs(1 / (q * u**2 + du**2 / q) / sommerfeld[j] - 1) < 1e-3

cm = PER_NM_TO_PER_CM
print(f"Gap Eg = {Eg:.3f} eV")
print(f"Spin-orbit splitting Delta = {Delta:.3f} eV")
print(f"Kane energy EP = {EP:.2f} eV")
print(f"Remote terms F, g1', g2' = {F:.2f}, {g1:.2f}, {g2:.2f} (no unit)")
print(f"Refractive index n = {n_index:.2f} (no unit)")
print(f"Static dielectric constant = {eps_static:.1f} (no unit)")
print(f"Photon energy = {photon:.3f} eV")
print(f"Excess energy = {excess:.3f} eV")
print(f"T0 = hbar^2/(2 m0) = {T0:.6f} eV nm^2")
print(f"Fine-structure constant = {A_FS:.7f} (no unit)")
print(f"2/Eg + 1/(Eg+Delta) = {bracket:.5f} 1/eV")
print(f"m0/mc = {inv_c:.4f} (no unit)")
print(f"Conduction mass = {1/inv_c:.5f} m0")
print(f"Conduction mass, same EP but F=0 = {1/inv_c_noF:.5f} m0")
print(f"EP needed by closed model = {EP_closed:.3f} eV")
print(f"Closed-model hh curvature = {curv_closed[4]:+.4f} (free electron +1)")
for j in BANDS:
    print(f"{j}: m0/m = {inv_hole[j]:.4f} (no unit)")
    print(f"{j}: hole mass = {1/inv_hole[j]:.5f} m0")
    print(f"{j}: reduced mass = {mu[j]:.5f} m0")
    x, y, z = edge_strength[j]
    print(f"{j}: edge strengths x,y,z = {x:.4f}, {y:.4f}, {z:.4f} EP*T0")
    print(f"{j}: edge-formula alpha = {edge[j]*cm:.1f} 1/cm")
    print(f"{j}: full-model wave number = {full[j][1]:.4f} 1/nm")
    print(f"{j}: full/edge joint density = {density_ratio[j]:.4f} (no unit)")
    print(f"{j}: full/edge strength = {strength_ratio[j]:.4f} (no unit)")
    print(f"{j}: full-model alpha = {full[j][0]*cm:.1f} 1/cm")
    print(f"{j}: k-grid alpha = {grid_alpha[j]*cm:.1f} 1/cm")
    print(f"{j}: pair binding energy = {binding[j]:.5f} eV")
    print(f"{j}: Sommerfeld factor = {sommerfeld[j]:.3f} (no unit)")
print(f"Edge-formula total alpha = {sum(edge.values())*cm:.1f} 1/cm")
print(f"Edge-formula hh/lh ratio = {edge['hh']/edge['lh']:.4f} (no unit)")
full_total = sum(full[j][0] for j in BANDS)
print(f"Full-model total alpha = {full_total*cm:.1f} 1/cm")
print(f"Full-model hh/lh ratio = {full['hh'][0]/full['lh'][0]:.4f} (no unit)")
enhanced = sum(full[j][0] * sommerfeld[j] for j in BANDS)
print(f"Total with Sommerfeld estimate = {enhanced*cm:.0f} 1/cm")
print("OK")
```

Printed output:

```
Gap Eg = 1.500 eV
Spin-orbit splitting Delta = 0.350 eV
Kane energy EP = 25.00 eV
Remote terms F, g1', g2' = -1.00, 1.50, -0.25 (no unit)
Refractive index n = 3.60 (no unit)
Static dielectric constant = 13.0 (no unit)
Photon energy = 1.550 eV
Excess energy = 0.050 eV
T0 = hbar^2/(2 m0) = 0.038100 eV nm^2
Fine-structure constant = 0.0072974 (no unit)
2/Eg + 1/(Eg+Delta) = 1.87387 1/eV
m0/mc = 14.6156 (no unit)
Conduction mass = 0.06842 m0
Conduction mass, same EP but F=0 = 0.06018 m0
EP needed by closed model = 21.798 eV
Closed-model hh curvature = +1.0000 (free electron +1)
hh: m0/m = 2.0000 (no unit)
hh: hole mass = 0.50000 m0
hh: reduced mass = 0.06018 m0
hh: edge strengths x,y,z = 1.0000, 1.0000, 0.0000 EP*T0
hh: edge-formula alpha = 3686.6 1/cm
hh: full-model wave number = 0.2848 1/nm
hh: full/edge joint density = 1.0676 (no unit)
hh: full/edge strength = 0.9776 (no unit)
hh: full-model alpha = 3847.5 1/cm
hh: k-grid alpha = 3843.5 1/cm
hh: pair binding energy = 0.00485 eV
hh: Sommerfeld factor = 2.278 (no unit)
lh: m0/m = 12.1111 (no unit)
lh: hole mass = 0.08257 m0
lh: reduced mass = 0.03742 m0
lh: edge strengths x,y,z = 0.3334, 0.3334, 1.3330 EP*T0
lh: edge-formula alpha = 1807.1 1/cm
lh: full-model wave number = 0.2246 1/nm
lh: full/edge joint density = 1.0692 (no unit)
lh: full/edge strength = 0.9500 (no unit)
lh: full-model alpha = 1835.6 1/cm
lh: k-grid alpha = 1833.5 1/cm
lh: pair binding energy = 0.00301 eV
lh: Sommerfeld factor = 1.962 (no unit)
Edge-formula total alpha = 5493.7 1/cm
Edge-formula hh/lh ratio = 2.0401 (no unit)
Full-model total alpha = 5683.1 1/cm
Full-model hh/lh ratio = 2.0961 (no unit)
Total with Sommerfeld estimate = 12366 1/cm
OK
```
